# Why normalized tunnelling conductance resembles the sample density of states

## What scaling and symmetry allow

The normalized conductance of a tunnel junction,

$$N=\frac{dI/dV}{I/V}=\frac{d\ln |I|}{d\ln |V|},$$

is dimensionless and does not change when the current is multiplied by a constant. It therefore cannot contain the common attenuation $e^{-2\kappa_0 z}$, the junction area or the absolute size of the sample density of states $\rho$. What can survive is a ratio of densities, together with a function of dimensionless barrier parameters. For a featureless density and a barrier that enters only through its mean height, these are $\kappa_0z$ and $eV/\phi$, where $z$ is the gap width, $\phi$ the mean work function and $\kappa_0$ the decay constant at zero bias.

Symmetry restricts that function. If both electrodes have constant densities and the barrier enters through its mean height, exchanging the electrodes reverses the current without changing its magnitude. Then $I(V)$ is odd and $N(V)$ is even. An ohmic start, $I\propto V$, fixes $N(0)=1$, so a flat density gives $N=1+O(V^2)$. Nothing requires $N$ to stay at one. The cancellation is complete for a common factor and partial for the bias dependence.

## The model and its exact derivative

Let $V$ be the sample bias, $e>0$ and $U=eV$. Energies $E$ are measured from the sample Fermi level. The tip Fermi level lies at $E=U$, so positive bias probes empty sample states and negative bias probes filled ones.

The barrier top lies at $\phi_s$ beside the sample and at $\phi_t+U$ beside the tip. For an electron at energy $E$ the barrier height thus runs linearly from $\phi_s-E$ to $\phi_t+U-E$. Its mean is

$$b(E,U)=\phi+\frac U2-E,\qquad \phi=\frac{\phi_s+\phi_t}{2}.$$

Using this mean in the WKB exponent gives

$$T(E,U)=\exp\!\left[-2z\sqrt{c\,b(E,U)}\right],\qquad c=\frac{2m}{\hbar^2}.$$

At zero temperature and with a constant tip density,

$$I(U)=K\int_0^U\rho(E)\,T(E,U)\,dE ,$$

where $K$ is independent of bias. Image forces and momentum parallel to the surface are left out. The trapezoid must also stay above the electron energy throughout the gap. At the highest contributing level this requires $U<\phi_s$ for positive bias and $|U|<\phi_t$ for negative bias; beyond that the model fails.

Bias acts twice, through the upper limit and through the barrier:

$$\frac{dI}{dU}=K\rho(U)T(U,U)+K\int_0^U\rho(E)\frac{\partial T}{\partial U}\,dE .$$

Since $\partial b/\partial U=1/2$ at fixed $E$,

$$\frac{\partial\ln T}{\partial U}=-2z\,\frac{\sqrt c}{2\sqrt b}\,\frac12=-\frac{s}{2},\qquad s(E,U)=z\sqrt{\frac{c}{b(E,U)}} .$$

The quantity $s$ is an inverse energy: it measures how fast $\ln T$ responds to barrier height. Define the current-weighted mean and the normalized transmission average

$$\bar s(U)=\frac{\int_0^U\rho Ts\,dE}{\int_0^U\rho T\,dE},\qquad B(U)=\frac1U\int_0^U\rho(E)\frac{T(E,U)}{T(U,U)}\,dE .$$

The second definition means $I=K\,U\,T(U,U)\,B$. The first turns the barrier term of the derivative into $-\bar sI/2$. Because $V\,dI/dV=U\,dI/dU$, multiplying the derivative by $U/I$ gives

$$\boxed{N(U)=\frac{\rho(U)}{B(U)}-\frac{U\bar s(U)}{2}}$$

This is exact within the model. The first term is the density at the probed level divided by an average over the bias window. The second is a background caused by the changing barrier.

A structured tip density would multiply the integrand by $\rho_t(E-U)$ and add a term containing its derivative. The boxed result then no longer isolates the sample.

## How much of the transmission cancels

For small variations of barrier height, replace $s$ by $s_0=z\sqrt{c/\phi}=\kappa_0z/\phi$, with $\kappa_0=\sqrt{c\phi}$. Then

$$\ln T(E,U)\simeq-2\kappa_0z-s_0\left(\frac U2-E\right),\qquad \frac{T(E,U)}{T(U,U)}\simeq e^{s_0(E-U)} .$$

For $\rho=1$,

$$B=\frac1U\int_0^Ue^{s_0(E-U)}dE=\frac{1-e^{-s_0U}}{s_0U},$$

and therefore

$$N=\frac{s_0U}{1-e^{-s_0U}}-\frac{s_0U}{2}
=\frac{s_0U}{2}\,\frac{1+e^{-s_0U}}{1-e^{-s_0U}}
=\frac{s_0U}{2}\coth\frac{s_0U}{2}.$$

The current in the same approximation is proportional to $\int_0^Ue^{-s_0(U/2-E)}dE=(2/s_0)\sinh(s_0U/2)$, so $dI/dV$ grows as $\cosh(s_0U/2)$. Normalization reduces exponential growth to linear growth at large $s_0|U|$. At small bias the coth law gives $N\simeq1+(s_0U)^2/12$. The discarded term of $\ln T$, $+s_0x^2/(4\phi)$ with $x=U/2-E$, enters at the same order in $U$. Since $\int_{-U/2}^{U/2}x^2dx=U^3/12$, the current becomes $I\propto U[1+(s_0^2/2+s_0/4\phi)U^2/12]$, so $N-1$ is multiplied by $1+1/(2\kappa_0z)$. The small-bias coefficient of the coth law is therefore accurate only for a thick barrier. At a fixed finite bias the relative error of the law grows with thickness instead: the ratio of $N$ to the coth law tends to $(1-|U|/2\phi)^{-1/2}$ for a very thick barrier.

Take $\phi=4.5$ eV and $z=0.80$ nm as round model parameters. Then $\kappa_0=10.87\ \mathrm{nm^{-1}}$ and

$$s_0=\frac{10.87\times0.80}{4.5}=1.93\ \mathrm{eV^{-1}} .$$

The zero-bias transmission, $2.8\times10^{-8}$, drops out of $N$. For a flat density, $dI/dV$ at 3 V is 12.2 times its zero-bias value, while $N$ is 3.34. The coth law gives 2.92; the difference is the curvature of $\ln T$ that the linearization discards. At 0.5 V the two agree closely, 1.081 against 1.077.

Replacing the trapezoid by its mean height changes the transmission little, but it affects $N$ about as much as the linearization does. For a flat density the full WKB integral gives $N=1.73$ at 1.5 V and 3.70 at 3 V, against 1.68 and 3.34 with the mean height. With equal work functions and $U=1.5$ eV, it lowers the transmission by 1.6% at $E=0$ and by 2.6% at $E=U$, relative to the full WKB integral.

Normalization also discards information. If $\rho$ is continuous and nonzero at the Fermi level, $I$ is linear in $U$ at small bias and $N\to1$ whatever the value of $\rho(0)$. A value near one at zero bias says nothing about how large the density is there.

## Why a peak survives

The numerator $\rho(U)$ follows a feature directly, whereas $B$ contains its integral. A narrow feature of added height $a$ whose area contributes little to $UB$ raises $N$ by about $a/B$. It remains recognizable as a maximum only if this rise is steep enough to outweigh the slope of the background. At large negative bias $B$ is large, and even a narrow peak can be lost. When the area contributes strongly to $UB$, a clear maximum can still survive, with its position better preserved than its height.

Consider a background of 1 with Gaussian peaks at $\pm1.5$ eV, each of standard deviation $\sigma=0.10$ eV and added height $a=2$. The true density is then 3 at both centres. The two terms of the boxed formula give

$$N(+1.5)=6.58-1.53=5.05,\qquad N(-1.5)=0.51+1.50=2.01 .$$

The maxima lie at $+1.47$ V, with height 5.24, and at $-1.508$ V, with height 2.01. The positions are good to 0.03 V, but neither height is the density.

The displacements follow from the slope of $B$ together with that of the barrier term. At $-1.5$ eV the slope of $B$ alone would move the maximum inward, and the barrier term moves it outward. In the linearized model write $J=UB=\int_0^U\rho\,e^{s_0(E-U)}dE$. Then $J'=\rho-s_0J$, and

$$\frac{B'}{B}=\frac{J'}{J}-\frac1U=\frac1U\left(\frac{\rho}{B}-1-s_0U\right).$$

At a peak centre $\rho'=0$, so

$$N'=-\frac{\rho}{B}\frac{B'}{B}-\frac{s_0}{2}.$$

At $+1.5$ eV, $B'/B=(6.58-1-2.90)/1.5=1.79\ \mathrm{eV^{-1}}$ and $N'\simeq-12.7\ \mathrm{eV^{-1}}$. The maximum therefore lies at lower bias. Keeping only the curvature of the peak, $N''\simeq-a/(B\sigma^2)$ with $B=0.456$, gives a shift of about $-0.03$ eV, as found. At $-1.5$ eV the same formula gives $N'\simeq0.81-0.97\simeq-0.16\ \mathrm{eV^{-1}}$, so that maximum moves slightly outward, towards more negative bias. With $B=5.94$ the estimated shift is $-0.005$ eV, against $-0.008$ eV found. The two terms nearly cancel, so the linearized estimate gives only the sign and rough size.

## Bias asymmetry

At positive bias the probed level $E=U$ is the highest in the window and sees the lowest barrier, $\phi-U/2$. At negative bias it is the lowest in the window and sees the highest barrier, $\phi+|U|/2$. Most of the current then comes from sample states nearer the Fermi level, and a filled-state feature at $U$ is diluted.

The size of the effect follows from the flat density. Substituting $x=U/2-E$ gives

$$U\,B(U)\,T(U,U)=\int_{-U/2}^{U/2}e^{-2z\sqrt{c(\phi+x)}}\,dx .$$

The right side is odd in $U$. Equating its magnitudes at $\pm U$, with $U>0$, gives

$$\frac{B(-U)}{B(U)}=\frac{T(U,U)}{T(-U,-U)}\simeq e^{s_0U}.$$

A weak peak of height $a$ and negligible area raises $N$ by $a/B$. This ratio is therefore the ratio of its visibilities at the two polarities. At 1.5 V, $B(+)=0.313$ and $B(-)=5.74$, so the ratio is 18.3. Numerically differentiated currents with weak peaks of width 0.005 eV give 18.1. The small deficit arises because half the peak's area already contributes to $B$ at its centre: $\delta B=a\sigma\sqrt{\pi/2}/|U|$. This lowers the rise $a/B$ by the fraction $\sigma\sqrt{\pi/2}/(|U|B)$, which is 1.3% at positive bias and 0.07% at negative bias, and brings 18.3 down to 18.1.

For the strong peaks above, the rise at $\pm1.5$ V over the flat-density value of 1.68 is $5.05-1.68=3.37$ at positive bias and $2.01-1.68=0.33$ at negative bias. That ratio is about 10, because the peak's area enters its own denominator: $B(+)$ grows from 0.313 to 0.456, while $B(-)$ grows only from 5.74 to 5.94. Width matters as well as height: a weak peak of the same width gives a ratio of 14.5, and an equally high peak of width 0.01 eV gives 17. With constant transmission the weak-peak ratio becomes one, which identifies the barrier as the cause in this model.

The tip behaves oppositely. Measured from the tip Fermi level, the energy is $E_t=E-U$ and the barrier is $\phi-U/2-E_t$. This is the sample expression with the sign of $U$ reversed. Negative sample bias therefore favours sensitivity to empty tip states, and a feature seen there should be checked with another tip.

## False density from the background

If $\rho(U)=0$ but the junction already carries current through a band inside the window, the formula leaves

$$N(U)=-\frac{U\bar s}{2}.$$

For narrow bands at $\pm0.5$ eV, of standard deviation 0.05 eV, the calculation gives $N=-1.41$ at $+1.5$ V and $N=+1.49$ at $-1.5$ V. The sample density is negligible at both energies. Raising positive bias raises the barrier for the band that already conducts, so its current falls. A more negative bias lowers the barrier for the filled band, so its current grows. A positive $N$ of order one at negative bias is therefore not by itself evidence of states at that energy.

## Divergence at a gap edge

Let the density vanish for $|E|<\Delta$ and be proportional to $(|E|-\Delta)^p$ outside, with $p>-1$. Corrections to this pure power law would leave the pole below unchanged but alter the constant term after it. Put $\delta=|U|-\Delta$ and $\varepsilon=|E|-\Delta$. At positive bias the barrier is

$$b=\phi+\frac{\Delta+\delta}{2}-\Delta-\varepsilon=\phi-\frac\Delta2+\frac\delta2-\varepsilon .$$

With $s_e=z\sqrt{c/(\phi-\Delta/2)}$ at the edge, the leading terms of the current are

$$I\propto e^{-s_e\delta/2}\int_0^\delta\varepsilon^pe^{s_e\varepsilon}d\varepsilon
\simeq e^{-s_e\delta/2}\,\frac{\delta^{p+1}}{p+1}\left[1+s_e\frac{p+1}{p+2}\delta\right].$$

Taking the logarithm and differentiating,

$$\frac{N}{|U|}=\frac{p+1}{\delta}+s_e\left(\frac{p+1}{p+2}-\frac12\right)+O(\delta)
=\frac{p+1}{\delta}+\frac{s_ep}{2(p+2)}+O(\delta).$$

At negative bias the barrier is $\phi+\Delta/2-\delta/2+\varepsilon$. The signs of $\delta$ and $\varepsilon$ are reversed, so the second term changes sign, with $s_e$ now evaluated at $\phi+\Delta/2$.

The pole comes from the current starting as a power of $\delta$. It does not require a divergent density: for $p=1/2$ the density goes to zero while $N$ goes to infinity. It also persists with constant transmission, and with any barrier model whose transmission is smooth and nonzero at the edge.

For $\Delta=0.5$ eV, $p=1/2$ and $\delta=0.01$ eV, the leading term is $0.51\times1.5/0.01=76.5$; the calculated value at positive bias is 76.6. Inside the gap both $dI/dV$ and $I/V$ vanish and $N$ is undefined. In a measurement, noise and current offsets decide the quotient there.

## What to do with measured spectra

**Broaden the denominator.** Replace $I/V$ by

$$\overline{I/V}(V)=\frac1{2w}\int_{-\infty}^{\infty}\frac{I(V')}{V'}\,e^{-|V'-V|/w}\,dV' .$$

In practice the integral is cut off at the ends of the measured range. Near those ends the kernel must be renormalized to the remaining range, or the points discarded, because the lost weight otherwise inflates the ratio. The broadening collects current from outside the gap, so the denominator stays positive at the edge. For $p=1/2$ the ratio then follows $dI/dV$ to zero as $\sqrt\delta$. A common factor in $I$ still cancels, because the convolution is linear.

With $w=0.20$ V the results for the gap above are:

| $\delta$ (eV) | raw $N$ | broadened $N$ |
|---|---|---|
| 0.001 | 752 | 0.64 |
| 0.1 | 9.14 | 4.12 |
| 1.0 | 2.95 | 2.85 |

The edge is repaired, but heights within a few $w$ of it depend on $w$. Compare several widths and state the one used. If $w$ is much smaller than $\Delta$, the denominator near midgap is suppressed by roughly $e^{-\Delta/w}$ and noise returns.

**Keep the gap width fixed while differentiating.** If $z$ follows the bias, the total derivative acquires the term $(\partial I/\partial z)(dz/dV)$, which is not spectroscopic. Spectra taken at different fixed $z$ can be compared approximately. For the strong-peak density, moving from 0.80 to 0.90 nm lowers the current about eightfold, but raises $N$ by 6% at $+1.5$ V and by 4% at $-1.5$ V. The remaining change enters through $s$. At $-1.5$ V the small total hides opposite changes: the background rises, while the peak's rise above it falls by 22%. Peak heights in filled states are therefore less comparable than the totals suggest.

**Use positions before heights.** Heights at opposite polarities need a barrier correction before comparison. Within this model, rearranging the derivative of the current gives

$$\rho(U)=\frac{dI/dU+\bar sI/2}{K\,T(U,U)} .$$

At positive or small negative bias, setting $\bar s\simeq s_0$ gives an approximate density up to a constant, without dividing by a vanishing current. It amounts to estimating $\rho/B$ as $N+s_0U/2$, and its accuracy depends on polarity. For the flat density at $+1.5$ V this gives $1.682+1.449=3.13$ against the true $1/B=3.19$, 2% below it. At $-1.5$ V it gives $1.682-1.449=0.233$ against $0.174$, 34% above it, because the two terms nearly cancel. The estimate is 2.6 times too large at $-2$ V and 7.2 times at $-2.5$ V, so it is not usable there. At negative bias $\bar s$ must be known much better than $s_0$ provides. It requires $\phi$, the absolute gap width and the shape of the barrier. Retracting the tip at small bias measures $\kappa_0$ but not $z$ itself, so the correction should be repeated over a plausible range of $z$.

The accompanying numerical check compares the boxed formula with differentiated currents and tests the asymmetry, the edge expansion and the broadened onset separately.

## Numerical output

Only the program's output is given here, without the listing.

```
mean work function = 4.50 eV, gap z = 0.80 nm
c = 2m/hbar^2 = 26.247 1/(eV nm^2)
kappa at zero bias = 10.868 1/nm, s = 1.932 1/eV
zero-bias transmission = 2.807e-08
T(mean barrier)/T(trapezoid), U=1.5 eV, E=0.0 eV: 0.9841
T(mean barrier)/T(trapezoid), U=1.5 eV, E=1.5 eV: 0.9737
peaked DOS, V=-1.5 V: B=5.9375, sbar=2.0043 1/eV, rho/B=0.5053, -U*sbar/2=+1.5032
peaked DOS, V=+1.5 V: B=0.4558, sbar=2.0377 1/eV, rho/B=6.5814, -U*sbar/2=-1.5283
N at 1 mV for rho(0)=1 (arb. units): 1.00025
N at 1 mV for rho(0)=5 (arb. units): 1.00005
flat DOS, |V|=0.5 V: G/G(0)=1.127, N=1.081, coth law=1.077
flat DOS, |V|=1.5 V: G/G(0)=2.399, N=1.682, coth law=1.618
flat DOS, |V|=2.0 V: G/G(0)=3.977, N=2.153, coth law=2.015
flat DOS, |V|=3.0 V: G/G(0)=12.189, N=3.338, coth law=2.916
DOS peaks at +-1.50 eV, sigma=0.10 eV, height=3.00, background=1.00 (arb. units)
N peak at V=+1.470 V, height=5.241
N peak at V=-1.508 V, height=2.009
z 0.8->0.9 nm, V=+1.5 V: I falls by factor 7.85, N 5.053->5.380
z 0.8->0.9 nm, V=-1.5 V: I falls by factor 8.13, N 2.008->2.090
flat DOS at 1.5 V: B(+)=0.3134, B(-)=5.7434
weak-peak lift of N per unit DOS: +1.5 V 3.1468, -1.5 V 0.1739
lift ratio (+/-): measured 18.10, T ratio 18.33, exp(sU) 18.14
lift ratio with constant transmission: 1.00000
narrow bands at +-0.50 eV, sigma=0.05 eV
no states at V=+1.5 V: rho=1.4e-87, N=-1.4112, -U*s/2=-1.4104
no states at V=-1.5 V: rho=1.4e-87, N=+1.4920, -U*s/2=+1.4911
gap edges at +-0.50 eV; edge distance delta=0.01 eV
p=0.0, V=+0.51 V: N=51.002, N/|U|-(p+1)/delta=+0.0035, predicted +0.0000 1/eV
p=0.0, V=-0.51 V: N=51.002, N/|U|-(p+1)/delta=+0.0031, predicted -0.0000 1/eV
p=0.5, V=+0.51 V: N=76.603, N/|U|-(p+1)/delta=+0.2017, predicted +0.1988 1/eV
p=0.5, V=-0.51 V: N=76.405, N/|U|-(p+1)/delta=-0.1855, predicted -0.1881 1/eV
p=1.0, V=+0.51 V: N=102.170, N/|U|-(p+1)/delta=+0.3337, predicted +0.3313 1/eV
p=1.0, V=-0.51 V: N=101.841, N/|U|-(p+1)/delta=-0.3113, predicted -0.3134 1/eV
broadening width = 0.20 V, square-root onset, positive bias
delta=0.0001 eV: raw N=7501.599, broadened N=0.2041
delta=0.0010 eV: raw N=751.600, broadened N=0.6428
delta=0.0100 eV: raw N=76.603, broadened N=1.9496
delta=0.1000 eV: raw N=9.137, broadened N=4.1245
delta=1.0000 eV: raw N=2.948, broadened N=2.8455
done: every assertion held
```
